# The Harris-Foulkes functional: stationarity and the sign of its error: verification in Python

```python
"""Harris-Foulkes (HF) functional: tests.
A) Plane-wave empty-core model of fcc Al, LDA, Fermi occupations: exact remainder
   identity, F_HF = F_KS at self-consistency, gradient K(n_out-n_in) and curvatures
   (sum-over-states chi0) against finite differences; saddle character.
B) LiF molecule (gap, T=0): E_HF against the PySCF energy, zero slope.
Internal units: a0 = hbar^2/(m e^2), Eh = e^2/a0 (Gaussian)."""
import os
os.environ["OMP_NUM_THREADS"] = "1"
import itertools
import numpy as np
import scipy.constants as sc
from scipy.linalg import block_diag
from scipy.optimize import brentq
from scipy.special import expit, entr, erfc
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True

e_cgs, hbar, me = sc.e*sc.c*10, sc.hbar*1e7, sc.m_e*1e3
a0 = hbar**2/(me*e_cgs**2); Eh = e_cgs**2/a0; EV = Eh/(sc.e*1e7)
assert abs(EV/sc.value("Hartree energy in eV") - 1) < 1e-8
print(f"e = {e_cgs:.6e} statC, a0 = {a0:.6e} cm")
print(f"e^2/a0 = {Eh:.6e} erg = {EV:.5f} eV")

# ---------------- A) fcc Al model ----------------
XC = "LDA_X,LDA_C_PW"
a, Z, rc, ecut, kT, M = 4.05e-8/a0, 3, 1.12, 5.0, 0.01, 12
A = a/2*np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.]])
B = 2*np.pi*np.linalg.inv(A).T
vol, NG, shape = a**3/4, M**3, (M, M, M)
nbar = Z/vol; kF = (3*np.pi**2*nbar)**(1/3)
m1 = np.rint(np.fft.fftfreq(M, 1/M)).astype(int)
mm = np.array(list(itertools.product(m1, m1, m1)))
G2 = ((mm @ B)**2).sum(1)
keep = (G2 > 1e-12) & (G2 <= 8*ecut)          # sphere |G| <= 2 k_cut
coul = np.where(keep, 4*np.pi/np.where(keep, G2, 1), 0.0)
toG = lambda f: np.fft.fftn(f.reshape(shape)).ravel()/NG
toR = lambda g: (np.fft.ifftn(g.reshape(shape)).ravel()*NG).real
integ = lambda f: vol*f.mean()
vG = -Z*coul*np.cos(np.sqrt(G2)*rc)/vol; vG[0] = 2*np.pi*Z*rc**2/vol
vext = toR(vG)
fr = (np.arange(4) + 0.5)/4 - 0.5
basis = []
for k in itertools.product(fr[2:], fr, fr):   # time reversal halves the mesh
    kin = 0.5*(((mm + np.array(k)) @ B)**2).sum(1)
    s = kin <= ecut; d = mm[s][:, None, :] - mm[s][None, :, :]
    assert np.abs(d).max() < M//2             # no aliasing
    d = d % M
    basis.append((kin[s], (d[..., 0]*M + d[..., 1])*M + d[..., 2]))
w = 2/len(basis)

def ewald(eta):
    n = np.array([t for t in itertools.product(range(-6, 7), repeat=3) if any(t)])
    R = np.linalg.norm(n @ A, axis=1); g2 = ((n @ B)**2).sum(1)
    return Z*Z*(0.5*(erfc(eta*R)/R).sum() + 2*np.pi/vol*(np.exp(-g2/4/eta**2)/g2).sum()
                - eta/np.sqrt(np.pi) - np.pi/(2*vol*eta**2))
Eii = ewald(0.5); assert abs(Eii - ewald(0.7)) < 1e-10

def xc(n, code=XC):
    e, v, f = libxc.eval_xc(code, np.ascontiguousarray(n), spin=0, deriv=2)[:3]
    return n*e, np.asarray(v[0]).ravel(), np.asarray(f[0]).ravel()
vH = lambda n: toR(coul*toG(n))
EH = lambda n: 0.5*vol*(coul*abs(toG(n))**2).sum()
kernel = lambda n, d: vH(d) + xc(n)[2]*d

def density(rhos):
    g = np.zeros(NG, complex)
    for (_, ix), r in zip(basis, rhos):
        g += np.bincount(ix.ravel(), r.real.ravel(), NG)
        g += 1j*np.bincount(ix.ravel(), r.imag.ravel(), NG)
    return toR(g)*w/vol

def step(n):
    """One diagonalization at v_in[n]; F_HF from eigenvalues, F_KS from its definition."""
    exc, vxc, _ = xc(n)
    V = toG(vext + vH(n) + vxc)
    sol = [np.linalg.eigh(V[ix] + np.diag(kin)) for kin, ix in basis]
    eps = np.concatenate([s[0] for s in sol])
    mu = brentq(lambda x: w*expit((x - eps)/kT).sum() - Z, eps.min() - 1, eps.max(), xtol=1e-15)
    f = expit((mu - eps)/kT)
    TS = kT*w*(entr(f) + entr(expit((eps - mu)/kT))).sum()
    rhos = [(c*expit((mu - e)/kT)) @ c.conj().T for e, c in sol]
    no = density(rhos)
    T = w*sum((kin*np.diag(r).real).sum() for (kin, _), r in zip(basis, rhos))
    o = dict(sol=sol, mu=mu, no=no, band=w*(f*eps).sum(), TS=TS, T=T, EHin=EH(n),
             nv=integ(n*vxc), Exin=integ(exc), ext=integ(vext*no), EHo=EH(no),
             Exo=integ(xc(no)[0]))
    o["Fb"] = o["band"] - TS
    o["grand"] = mu*Z - kT*w*np.logaddexp(0, (mu - eps)/kT).sum()
    o["HF"] = o["Fb"] - o["EHin"] - o["nv"] + o["Exin"] + Eii
    o["KS"] = T - TS + o["ext"] + o["EHo"] + o["Exo"] + Eii
    return o

def chi0(o, dv):
    """Sum-over-states density response at fixed N."""
    g = toG(dv); mats = []; num = den = 0.0
    for (e, c), (_, ix) in zip(o["sol"], basis):
        f = expit((o["mu"] - e)/kT); fp = -f*(1 - f)/kT
        de = e[:, None] - e[None, :]; deg = abs(de) < 1e-6
        L = np.where(deg, 0.5*(fp[:, None] + fp[None, :]),
                     (f[:, None] - f[None, :])/np.where(deg, 1, de))
        dV = c.conj().T @ g[ix] @ c
        num += (fp*np.diag(dV).real).sum(); den += fp.sum()
        mats.append((c, L*dV, fp))
    return density([c @ (X - np.diag(fp)*num/den) @ c.conj().T for c, X, fp in mats])

slope = lambda y, h: (8*(y[2] - y[1]) - (y[3] - y[0]))/(12*h)   # y at -2h,-h,h,2h
scan = lambda n, d, h: [step(n + t*h*d) for t in (-2, -1, 1, 2)]

print(f"Al: a = 4.05 A = {a:.5f} a0, Omega = {vol:.4f} a0^3, Z = {Z}, r_c = {rc} a0")
print(f"cutoff = {ecut*EV:.2f} eV, kT = {kT*EV:.5f} eV, {len(basis)} k points, grid {M}^3")
print(f"nbar = {nbar:.6f} a0^-3, kF = {kF:.5f} 1/a0, E_ii = {Eii*EV:.5f} eV")
nu = np.full(NG, nbar); n0 = nu.copy()
for it in range(100):
    o0 = step(n0); res = abs(o0["no"] - n0).max()
    if res < 1e-13: break
    n0 = n0 + 0.85*(o0["no"] - n0)
assert res < 1e-13 and abs(integ(n0) - Z) < 1e-11 and n0.min() > 0
F0 = o0["KS"]
assert abs(o0["HF"] - F0) < 1e-11 and abs(o0["grand"] - o0["Fb"]) < 1e-11
print(f"SCF: {it} mixing steps, n0/nbar from {n0.min()/nbar:.4f} to {n0.max()/nbar:.4f}")
ou = step(nu)
print("term (eV per atom)      uniform input   self-consistent")
for lab, key in [("sum f eps", "band"), ("TS", "TS"), ("E_H[in]", "EHin"),
                 ("int n_in v_xc[in]", "nv"), ("E_xc[in]", "Exin"), ("F_HF", "HF"),
                 ("T_s[out]", "T"), ("int v_ext n_out", "ext"), ("E_H[out]", "EHo"),
                 ("E_xc[out]", "Exo"), ("F_KS[out]", "KS")]:
    print(f"  {lab:20s} {ou[key]*EV:14.6f} {o0[key]*EV:14.6f}")

# exact remainder by Gauss-Legendre quadrature in t
D = ou["no"] - nu; x, wt = np.polynomial.legendre.leggauss(24); t = (x + 1)/2
R = sum(0.5*wi*(1 - ti)*integ(D*kernel(nu + ti*D, D)) for ti, wi in zip(t, wt))
assert abs(ou["KS"] - ou["HF"] - R) < 1e-9
print(f"uniform: F_KS-F_HF = {(ou['KS']-ou['HF'])*EV*1e3:.5f} meV, R = {R*EV*1e3:.5f} meV")
print(f"uniform: (1/2)<D|K[in]|D> = {0.5*integ(D*kernel(nu, D))*EV*1e3:.5f} meV")
# gradient away from self-consistency, direction n0 - nbar
d = n0 - nu; g_fd = slope([o["HF"] for o in scan(nu, d, 5e-3)], 5e-3)
g_an = integ(D*kernel(nu, d))
assert abs(g_fd - g_an) < 1e-9 + 1e-6*abs(g_an)
print(f"uniform: slope along n0-nbar: FD {g_fd*EV*1e3:.5f}, formula {g_an*EV*1e3:.5f} meV")

# uniform-gas kernel
fx, fxc = xc(np.array([nbar]), "LDA_X")[2][0], xc(np.array([nbar]))[2][0]
assert abs(fx + np.pi/kF**2) < 1e-9
qc = np.sqrt(-4*np.pi/fxc)
print(f"f_x(nbar) = {fx:.5f}, f_xc(nbar) = {fxc:.5f} e^2 a0^2")
print(f"q_c = {qc:.5f} 1/a0 = {qc/kF:.4f} kF")
# stationarity and curvature, dn = nbar cos(G.r)
jj = np.array(list(itertools.product(range(M), repeat=3))); h = 2e-3; curv = {}
for name, m in [("111", (1, 0, 0)), ("220", (1, 1, 2)), ("const", (0, 0, 0))]:
    d = nbar*np.cos(2*np.pi*(jj @ np.array(m))/M); os_ = scan(n0, d, h)
    sH, sB = slope([o["HF"] for o in os_], h), slope([o["Fb"] for o in os_], h)
    dv = kernel(n0, d); c1, c2 = integ(dv*chi0(o0, dv)), integ(d*dv)
    c_fd = (os_[1]["HF"] + os_[2]["HF"] - 2*F0)/h**2; curv[name] = c_fd
    assert abs(sH) < 1e-8 and abs(sB - integ(n0*dv)) < 1e-8
    assert abs(c_fd - (c1 - c2)) < 1e-3*abs(c1 - c2) + 1e-7 and c1 <= 0
    if any(m):
        q = np.linalg.norm(np.array(m) @ B)
        print(f"{name}: |G| = {q:.5f} 1/a0, K_unif = {4*np.pi/q**2 + fxc:.5f} e^2 a0^2")
    print(f"{name}: slope F_HF = {sH*EV:.1e} eV, slope F_band = {sB*EV:.5f} eV")
    print(f"{name}: <dv|chi0|dv> = {c1*EV:.5f}, <dn|K|dn> = {c2*EV:.5f} eV")
    print(f"{name}: curvature formula {(c1-c2)*EV:.5f}, FD {c_fd*EV:.5f} eV")
assert curv["111"] < 0 < curv["220"]          # saddle
# lambda^2 law along n0 + lambda (nbar - n0)
d = nu - n0; dv = kernel(n0, d); do = chi0(o0, dv)
cH = 0.5*integ((do - d)*dv); cK = 0.5*integ(do*kernel(n0, do)) - 0.5*integ(dv*do)
op, om = step(n0 + 0.01*d), step(n0 - 0.01*d)
for key, c in (("HF", cH), ("KS", cK)):
    assert abs((op[key] + om[key] - 2*F0)/2e-4 - c) < 1e-3*abs(c) + 1e-7
print(f"path: lambda^2 coefficients HF {cH*EV*1e3:.5f}, KS {cK*EV*1e3:.5f} meV")
for lam in (1, 0.5, 0.25, 0.125):
    o = step(n0 + lam*d); assert o["KS"] > F0
    y, z = (o["HF"] - F0)*EV*1e3, (o["KS"] - F0)*EV*1e3
    print(f"  lam {lam:5.3f}: HF-F0 {y:.5f}, KS-F0 {z:.5f}; /lam^2 {y/lam**2:.4f}, {z/lam**2:.4f} meV")

# ---------------- B) LiF molecule, T = 0 ----------------
def rks(atom, charge):
    mf = dft.RKS(gto.M(atom=atom, basis="6-31g", charge=charge, verbose=0))
    mf.xc, mf.grids.level, mf.small_rho_cutoff = XC, 2, 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 100
    mf.kernel(); assert mf.converged
    return mf
mf = rks("Li 0 0 0; F 0 0 1.56", 0)
Dsc = np.array(mf.make_rdm1())
Dion = block_diag(np.array(rks("Li 0 0 0", 1).make_rdm1()), np.array(rks("F 0 0 0", -1).make_rdm1()))
def harris(Din):
    V = mf.get_veff(mf.mol, Din)
    e, c = mf.eig(mf.get_hcore() + np.array(V), mf.get_ovlp())
    band = 2*e[:6].sum()
    E = band - np.sum(Din*np.array(V)) + V.ecoul + V.exc + mf.energy_nuc()
    return E, band, 2*c[:, :6] @ c[:, :6].T, e[6] - e[5]
E0, _, _, gap = harris(Dsc)
assert gap*EV > 0.5 and abs(E0 - mf.e_tot) < 1e-8
ys = [harris(Dsc + t*h*(Dion - Dsc)) for t in (-2, -1, 1, 2)]
sH, sB = slope([y[0] for y in ys], h), slope([y[1] for y in ys], h)
assert abs(sH) < 1e-6
E1, _, Dout, _ = harris(Dion); EK = mf.energy_tot(Dout); assert EK > mf.e_tot
print(f"LiF R = 1.56 A: gap = {gap*EV:.3f} eV")
print(f"LiF E_KS(SCF) = {mf.e_tot*EV:.5f} eV, E_HF[n0] = {E0*EV:.5f} eV")
print(f"LiF slope E_HF = {sH*EV:.1e} eV, slope band = {sB*EV:.4f} eV")
print(f"LiF ion input: E_HF-E0 = {(E1-mf.e_tot)*EV:.4f} eV, E_KS[out]-E0 = {(EK-mf.e_tot)*EV:.4f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
e = 4.803205e-10 statC, a0 = 5.291772e-09 cm
e^2/a0 = 4.359745e-11 erg = 27.21139 eV
Al: a = 4.05 A = 7.65339 a0, Omega = 112.0732 a0^3, Z = 3, r_c = 1.12 a0
cutoff = 136.06 eV, kT = 0.27211 eV, 32 k points, grid 12^3
nbar = 0.026768 a0^-3, kF = 0.92544 1/a0, E_ii = -73.35599 eV
SCF: 15 mixing steps, n0/nbar from 0.1962 to 1.2652
term (eV per atom)      uniform input   self-consistent
  sum f eps                  7.767821       7.802125
  TS                         0.118531       0.118610
  E_H[in]                    0.000000       0.122446
  int n_in v_xc[in]        -28.187160     -28.399847
  E_xc[in]                 -21.629989     -21.791768
  F_HF                     -59.149526     -59.186838
  T_s[out]                  22.973164      23.026447
  int v_ext n_out           12.981817      12.930634
  E_H[out]                   0.126939       0.122446
  E_xc[out]                -21.792210     -21.791768
  F_KS[out]                -59.184808     -59.186838
uniform: F_KS-F_HF = -35.28233 meV, R = -35.28233 meV
uniform: (1/2)<D|K[in]|D> = -27.51887 meV
uniform: slope along n0-nbar: FD -59.10857, formula -59.10857 meV
f_x(nbar) = -3.66823, f_xc(nbar) = -3.93620 e^2 a0^2
q_c = 1.78676 1/a0 = 1.9307 kF
111: |G| = 1.42196 1/a0, K_unif = 2.27873 e^2 a0^2
111: slope F_HF = 2.5e-11 eV, slope F_band = 0.29982 eV
111: <dv|chi0|dv> = -0.40409, <dn|K|dn> = 2.30140 eV
111: curvature formula -2.70550, FD -2.70549 eV
220: |G| = 2.32205 1/a0, K_unif = -1.60560 e^2 a0^2
220: slope F_HF = 3.2e-11 eV, slope F_band = -0.07253 eV
220: <dv|chi0|dv> = -0.06886, <dn|K|dn> = -1.88540 eV
220: curvature formula 1.81654, FD 1.81655 eV
const: slope F_HF = 1.1e-10 eV, slope F_band = -8.56362 eV
const: <dv|chi0|dv> = -0.02011, <dn|K|dn> = -8.84053 eV
const: curvature formula 8.82042, FD 8.82044 eV
path: lambda^2 coefficients HF 66.20175, KS 2.46090 meV
  lam 1.000: HF-F0 37.31228, KS-F0 2.02995; /lam^2 37.3123, 2.0300 meV
  lam 0.500: HF-F0 11.84293, KS-F0 0.52357; /lam^2 47.3717, 2.0943 meV
  lam 0.250: HF-F0 3.43698, KS-F0 0.13817; /lam^2 54.9918, 2.2107 meV
  lam 0.125: HF-F0 0.93684, KS-F0 0.03611; /lam^2 59.9577, 2.3113 meV
LiF R = 1.56 A: gap = 3.939 eV
LiF E_KS(SCF) = -2901.12747 eV, E_HF[n0] = -2901.12747 eV
LiF slope E_HF = -9.8e-09 eV, slope band = 29.6856 eV
LiF ion input: E_HF-E0 = -0.5959 eV, E_KS[out]-E0 = 1.8970 eV
ALL CHECKS PASSED
```
